# Thermal Rise of a Molecule in a Morse Surface Well: a numerical check

```python
"""
Result under test: a molecule in the Morse surface well
    V(x) = D*(1 - exp(-a*x))**2,   x = height above the potential minimum,
has the classical thermal mean height
    <x> = 3*k*T/(4*a*D) + 19*(k*T)**2/(16*a*D**2) + ...
while it stays in the well. D = depth, a = range parameter, T = temperature.
Reduced symbols: u = a*x and t = k*T/D. Energies in eV, lengths in nm.
"""
import numpy as np
import sympy as sp
from scipy import constants as const


def morse(u):
    return (1.0 - np.exp(-u))**2


def boltzmann_mean(potential, t, low, high, points=200001):
    """Mean of u from the Boltzmann weight on a uniform grid."""
    u = np.linspace(low, high, points)
    weight = np.exp(-potential(u) / t)
    return np.sum(u * weight) / np.sum(weight)


def extrapolate(function, t):
    """Remove the error linear in t from a small-t limit."""
    return 2.0 * function(t / 2.0) - function(t)


# Taylor coefficients of the well, from symbolic differentiation
s = sp.symbols("s")
well = (1 - sp.exp(-s))**2
taylor = [sp.diff(well, s, n).subs(s, 0) / sp.factorial(n) for n in range(5)]
assert taylor == [0, 0, 1, -1, sp.Rational(7, 12)]

# First and second thermal coefficients, from quadrature of the full well
first = extrapolate(lambda t: boltzmann_mean(morse, t, -1.5, 2.0) / t, 0.002)
second = extrapolate(
    lambda t: (boltzmann_mean(morse, t, -1.5, 2.0) / t - 0.75) / t, 0.01)
assert abs(first - 3 / 4) < 1e-4
assert abs(second - 19 / 16) < 3e-3

# The leading shift follows the cubic coefficient and ignores the quartic one
family = []
for cubic, quartic in [(1.0, 7 / 12), (1.0, 2.0), (0.5, 7 / 12)]:
    def polynomial(u, c=cubic, q=quartic):
        return u**2 - c * u**3 + q * u**4
    slope = extrapolate(
        lambda t: boltzmann_mean(polynomial, t, -1.0, 1.0) / t, 0.002)
    assert abs(slope - 0.75 * cubic) < 1e-3
    family.append((cubic, quartic, slope))


# A transverse mode q whose stiffness decays as exp(-u): extra shift
def soft_mode_extra(t):
    u = np.linspace(-0.8, 1.0, 601)[:, None]
    q = np.linspace(-1.0, 1.0, 801)[None, :]
    weight = np.exp(-(morse(u) + 0.5 * np.exp(-u) * q**2) / t)
    mean = np.sum(u * weight) / np.sum(weight)
    return (mean - boltzmann_mean(morse, t, -0.8, 1.0)) / t


soft_coefficient = extrapolate(soft_mode_extra, 0.004)
assert abs(soft_coefficient - 0.25) < 2e-3

# Worked example: illustrative parameters, mass of trimethylaluminium
depth = 0.6
a = 15.0
mass_u = 72.0
temperature = 450.0
mass = mass_u * const.atomic_mass
k_ev = const.k / const.e
kt = k_ev * temperature
t_example = kt / depth
stiffness = 2 * depth * a**2
rms_pm = 1000 * np.sqrt(kt / stiffness)
leading_pm = 1000 * 3 * kt / (4 * a * depth)
next_pm = 1000 * 19 * kt**2 / (16 * a * depth**2)


def full_mean_pm(cutoff_nm):
    return 1000 * boltzmann_mean(morse, t_example, -2.0, a * cutoff_nm,
                                 400001) / a


cutoffs = [0.5, 1.0, 2.0, 100.0]
cutoff_means = [full_mean_pm(length) for length in cutoffs]
full_pm = cutoff_means[1]
assert abs(cutoff_means[0] / full_pm - 1) < 0.005
assert abs(cutoff_means[2] / full_pm - 1) < 0.01
assert cutoff_means[3] > 2 * full_pm
assert abs(leading_pm + next_pm - full_pm) < abs(leading_pm - full_pm)

# Quantum thermal mean, by diagonalization on a sinc grid
omega = a * 1e9 * np.sqrt(2 * depth * const.e / mass)
quantum = const.hbar * omega / const.e
step = 0.001
x = np.arange(-0.08, 1.0 + step / 2, step)
kinetic = const.hbar**2 / (2 * mass) / const.e * 1e18 / step**2
index = np.arange(len(x))
gap = index[:, None] - index[None, :]
safe_gap = np.where(gap == 0, 1, gap)
sign = 1.0 - 2.0 * (np.abs(gap) % 2)
hamiltonian = kinetic * np.where(gap == 0, np.pi**2 / 3,
                                 2.0 * sign / safe_gap**2)
hamiltonian[index, index] += depth * morse(a * x)
levels, states = np.linalg.eigh(hamiltonian)
state_heights = 1000 * (x @ states**2)


def quantum_mean_pm(temp):
    weight = np.exp(-(levels - levels[0]) / (k_ev * temp))
    return np.sum(weight * state_heights) / np.sum(weight)


def quantum_formula_pm(temp):
    energy = 0.5 * quantum / np.tanh(quantum / (2 * k_ev * temp))
    return 1000 * 3 * energy / (4 * a * depth)


zero_formula_pm = 1000 * 3 * quantum / (8 * a * depth)
cold = 60.0
assert abs(state_heights[0] / zero_formula_pm - 1) < 0.02
assert abs(quantum_mean_pm(cold) / quantum_formula_pm(cold) - 1) < 0.04
quantum_pm = quantum_mean_pm(temperature)
assert abs(quantum_pm / full_pm - 1) < 0.03

# Escape: outward flux over the well integral, against the harmonic rate
u_grid = np.linspace(-2.0, a * 1.0, 400001)
well_integral = (np.sum(np.exp(-morse(u_grid) / t_example))
                 * (u_grid[1] - u_grid[0]) / a * 1e-9)
flux_speed = np.sqrt(const.k * temperature / (2 * np.pi * mass))
escape_rate = flux_speed * np.exp(-depth / kt) / well_integral
harmonic_rate = omega / (2 * np.pi) * np.exp(-depth / kt)
assert abs(harmonic_rate / escape_rate - 1) < 0.06
period = 2 * np.pi / omega
assert 1 / escape_rate > 1e4 * period

soft_pm = 1000 * kt / (4 * a * depth)

print("REDUCED TESTS (dimensionless)")
print(f"first thermal coefficient, quadrature: {first:.5f}")
print(f"second thermal coefficient, quadrature: {second:.4f}")
for cubic, quartic, slope in family:
    print(f"cubic size {cubic:.2f}, quartic {quartic:.3f}: slope {slope:.4f}")
print(f"extra coefficient per soft mode, b=a: {soft_coefficient:.4f}")
print("EXAMPLE INPUTS (illustrative)")
print(f"well depth D: {depth:.2f} eV")
print(f"range parameter a: {a:.1f} 1/nm")
print(f"molecular mass: {mass_u:.1f} u")
print(f"temperature: {temperature:.0f} K")
print("CLASSICAL RESULTS")
print(f"kT: {kt:.5f} eV")
print(f"kT/D: {t_example:.5f} (dimensionless)")
print(f"stiffness 2*D*a^2: {stiffness:.1f} eV/nm^2")
print(f"harmonic rms displacement: {rms_pm:.2f} pm")
print(f"leading mean rise: {leading_pm:.3f} pm")
print(f"leading mean rise: {leading_pm / 1000:.6f} nm")
print(f"leading rise per 100 K: {leading_pm / temperature * 100:.3f} pm")
print(f"second-order term: {next_pm:.3f} pm")
print(f"two-term mean rise: {leading_pm + next_pm:.3f} pm")
for length, mean in zip(cutoffs, cutoff_means):
    print(f"full Morse mean, cutoff {length:.1f} nm: {mean:.3f} pm")
print(f"full (1 nm) over leading: {full_pm / leading_pm:.4f}")
print("QUANTUM MOTION")
print(f"vibrational quantum: {1000 * quantum:.2f} meV")
print(f"kT over quantum: {kt / quantum:.3f} (dimensionless)")
print(f"zero-point mean, diagonalization: {state_heights[0]:.3f} pm")
print(f"zero-point mean, formula: {zero_formula_pm:.3f} pm")
print(f"mean at {cold:.0f} K, diagonalization: "
      f"{quantum_mean_pm(cold):.3f} pm")
print(f"mean at {cold:.0f} K, quantum formula: "
      f"{quantum_formula_pm(cold):.3f} pm")
print(f"mean at {cold:.0f} K, classical leading: "
      f"{1000 * 3 * k_ev * cold / (4 * a * depth):.3f} pm")
print(f"quantum mean at {temperature:.0f} K: {quantum_pm:.3f} pm")
print(f"quantum rise from 0 K: {quantum_pm - state_heights[0]:.3f} pm")
print("DESORPTION AND SOFT MODES")
print(f"vibration period: {period * 1e12:.3f} ps")
print(f"Boltzmann factor exp(-D/kT): {np.exp(-depth / kt):.3e}")
print(f"residence time, full well: {1e6 / escape_rate:.3f} us")
print(f"residence time, harmonic: {1e6 / harmonic_rate:.3f} us")
print(f"leading-order extra rise per soft mode, b=a: {soft_pm:.3f} pm")
print(f"leading-order extra rise, four soft modes: {4 * soft_pm:.3f} pm")
print("done: every assertion held")
```

Output:

```
REDUCED TESTS (dimensionless)
first thermal coefficient, quadrature: 0.74999
second thermal coefficient, quadrature: 1.1868
cubic size 1.00, quartic 0.583: slope 0.7500
cubic size 1.00, quartic 2.000: slope 0.7499
cubic size 0.50, quartic 0.583: slope 0.3750
extra coefficient per soft mode, b=a: 0.2500
EXAMPLE INPUTS (illustrative)
well depth D: 0.60 eV
range parameter a: 15.0 1/nm
molecular mass: 72.0 u
temperature: 450 K
CLASSICAL RESULTS
kT: 0.03878 eV
kT/D: 0.06463 (dimensionless)
stiffness 2*D*a^2: 270.0 eV/nm^2
harmonic rms displacement: 11.98 pm
leading mean rise: 3.231 pm
leading mean rise: 0.003231 nm
leading rise per 100 K: 0.718 pm
second-order term: 0.331 pm
two-term mean rise: 3.562 pm
full Morse mean, cutoff 0.5 nm: 3.650 pm
full Morse mean, cutoff 1.0 nm: 3.653 pm
full Morse mean, cutoff 2.0 nm: 3.662 pm
full Morse mean, cutoff 100.0 nm: 34.259 pm
full (1 nm) over leading: 1.1303
QUANTUM MOTION
vibrational quantum: 12.52 meV
kT over quantum: 3.097 (dimensionless)
zero-point mean, diagonalization: 0.524 pm
zero-point mean, formula: 0.522 pm
mean at 60 K, diagonalization: 0.630 pm
mean at 60 K, quantum formula: 0.623 pm
mean at 60 K, classical leading: 0.431 pm
quantum mean at 450 K: 3.682 pm
quantum rise from 0 K: 3.158 pm
DESORPTION AND SOFT MODES
vibration period: 0.330 ps
Boltzmann factor exp(-D/kT): 1.907e-07
residence time, full well: 1.795 us
residence time, harmonic: 1.732 us
leading-order extra rise per soft mode, b=a: 1.077 pm
leading-order extra rise, four soft modes: 4.309 pm
done: every assertion held
```
